# Width and energy of a stacking boundary in a layered telluride: a numerical check

```python
# Result under test: a stacking boundary with energy per length
#   E[u] = integral of (K/2) u'^2 + V0 sin^2(pi u/b),  u from 0 to b,
# has profile u = (2b/pi) arctan exp(x/ell), ell = (b/pi) sqrt(K/(2 V0)),
# width w = b/u'(0) = b sqrt(K/(2 V0)), energy sigma = (2b/pi) sqrt(2 K V0).
# u: relative slip of two layers; b: slip between the two stackings;
# V0: registry barrier per area; K = K1 K2/(K1+K2): reduced 2D stiffness.
# Lengths in nm, energies in eV unless a name or label says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import cho_factor, cho_solve
from scipy.optimize import minimize_scalar


def wall_width(K, V0, b):
    return b * np.sqrt(K / (2 * V0))


def wall_energy(K, V0, b):
    return 2 * b / np.pi * np.sqrt(2 * K * V0)


def difference_matrix(n):
    return np.eye(n, n + 1, 1) - np.eye(n, n + 1)


def relax_two_layers(K1, K2, V0, b, h, n):
    """Minimize the energy of two coupled chains, spacing h, n intervals.

    Each step minimizes a quadratic upper bound of the energy.
    """
    D = difference_matrix(n)
    S = D.T @ D / h
    x = (np.arange(n + 1) - n / 2) * h
    slip = b * np.clip(0.5 + x / (n * h / 4), 0, 1)
    u1 = np.zeros(n + 1)
    max_curvature = 2 * np.pi**2 * V0 / b**2
    A = (K1 + K2) * S[1:, 1:]
    B = K2 * S[1:, 1:-1]
    C = K2 * S[1:-1, 1:-1] + h * max_curvature * np.eye(n - 1)
    factor = cho_factor(np.block([[A, B], [B.T, C]]))
    converged = False
    for _ in range(1000):
        force2 = K2 * (S @ (u1 + slip))
        grad_u = K1 * (S @ u1) + force2
        grad_s = force2 + h * np.pi * V0 / b * np.sin(2 * np.pi * slip / b)
        step = -cho_solve(factor, np.concatenate([grad_u[1:], grad_s[1:-1]]))
        u1[1:] += step[:n]
        slip[1:-1] += step[n:]
        if np.max(np.abs(step)) < 1e-9 * b:
            converged = True
            break
    assert converged
    elastic = (K1 * np.sum((D @ u1)**2)
               + K2 * np.sum((D @ (u1 + slip))**2)) / (2 * h)
    registry = h * V0 * np.sum(np.sin(np.pi * slip / b)**2)
    return x, slip, u1, elastic, registry


def threefold_terms(s, t, V0, b):
    """Lowest-harmonic threefold registry energy and its gradient.

    s runs from one stacking (0) to the other (b), t is sideways slip.
    """
    c = 2 * V0
    G = 4 * np.pi / (3 * b)
    along = np.array([G / 2, G / 2, -G])
    side = np.array([np.sqrt(3) / 2 * G, -np.sqrt(3) / 2 * G, 0.0])
    phase = np.multiply.outer(b + s, along) + np.multiply.outer(t, side)
    energy = c * (1.5 + np.cos(phase).sum(axis=-1))
    return energy, -c * np.sin(phase) @ along, -c * np.sin(phase) @ side


def relax_threefold(K_along, K_side, V0, b, h, n):
    """Relax both slip components, starting with a sideways kick."""
    D = difference_matrix(n)
    S = D.T @ D / h
    x = (np.arange(n + 1) - n / 2) * h
    s = b * np.clip(0.5 + x / (n * h / 4), 0, 1)
    t = 0.15 * b * np.exp(-(x / (n * h / 10))**2)
    t[0] = t[-1] = 0.0
    bound = 1.5 * (2 * V0) * (4 * np.pi / (3 * b))**2
    extra = h * bound * np.eye(n - 1)
    f_s = cho_factor(K_along * S[1:-1, 1:-1] + extra)
    f_t = cho_factor(K_side * S[1:-1, 1:-1] + extra)
    converged = False
    for _ in range(4000):
        _, g_s, g_t = threefold_terms(s, t, V0, b)
        d_s = -cho_solve(f_s, (K_along * (S @ s) + h * g_s)[1:-1])
        d_t = -cho_solve(f_t, (K_side * (S @ t) + h * g_t)[1:-1])
        s[1:-1] += d_s
        t[1:-1] += d_t
        if max(np.max(np.abs(d_s)), np.max(np.abs(d_t))) < 1e-9 * b:
            converged = True
            break
    assert converged
    energy = (K_along * s @ S @ s + K_side * t @ S @ t) / 2
    energy += h * np.sum(threefold_terms(s, t, V0, b)[0])
    return s, t, energy


# ---- General test: unequal layers, round dimensionless parameters ----
K1, K2, V0t, bt = 1.0, 3.0, 0.2, 1.3
Kt = K1 * K2 / (K1 + K2)
wt, et = wall_width(Kt, V0t, bt), wall_energy(Kt, V0t, bt)
ellt = wt / np.pi
ht = ellt / 25
x, slip, u1, e_el, e_reg = relax_two_layers(K1, K2, V0t, bt, ht, 600)
ratio_energy = (e_el + e_reg) / et
ratio_width = bt / (np.max(np.diff(slip)) / ht) / wt
profile = 2 * bt / np.pi * np.arctan(np.exp(x / ellt))
profile_error = np.max(np.abs(slip - profile)) / bt
share = -(u1[-1] - u1[0]) / bt
assert abs(ratio_energy - 1) < 5e-4      # grid error of order (h/ell)^2
assert abs(ratio_width - 1) < 2e-3
assert profile_error < 1e-3
assert abs(e_el / (e_el + e_reg) - 0.5) < 1e-3
assert abs(share - K2 / (K1 + K2)) < 1e-6


# Linear-ramp estimate, energy taken from quadrature of the functional
def ramp_energy(length):
    reg = quad(lambda z: V0t * np.sin(np.pi * z / length)**2, 0, length)[0]
    return Kt * bt**2 / (2 * length) + reg


ramp = minimize_scalar(ramp_energy, bounds=(0.1 * wt, 10 * wt),
                       method="bounded", options={"xatol": 1e-9})
assert abs(ramp.fun / et - np.pi / (2 * np.sqrt(2))) < 1e-6
assert abs(ramp.x / wt - np.sqrt(2)) < 1e-4

# ---- Example: parallel-stacked MoTe2 bilayer held flat, assumed inputs ----
# A free bilayer can bend at a tensile wall, which lowers that wall's energy.
a = 0.352                     # lattice constant, nm
C11_SI, G_SI = 85.0, 32.0     # layer moduli, N/m
barrier_cell = 0.015          # barrier per cell, eV (assumed, may be well too low)
T = 358.0                     # hot end of memory use, K
to_eV = 1e-18 / const.e       # N/m to eV/nm^2
b = a / np.sqrt(3)
cell = np.sqrt(3) / 2 * a**2
V0 = barrier_cell / cell
kT = const.k * T / const.e

print("Test: relaxed energy / formula = %.5f" % ratio_energy)
print("Test: relaxed width / formula = %.5f" % ratio_width)
print("Test: largest profile error / b = %.1e" % profile_error)
print("Test: elastic share of energy = %.4f" % (e_el / (e_el + e_reg)))
print("Test: slip share of layer 1 (K1=1, K2=3) = %.4f" % share)
print("Ramp estimate: energy / sigma = %.4f" % (ramp.fun / et))
print("Ramp estimate: length / w = %.4f" % (ramp.x / wt))
print("Lattice constant a = %.3f nm" % a)
print("Layer modulus C11 = %.0f N/m" % C11_SI)
print("Layer shear modulus G = %.0f N/m" % G_SI)
print("Barrier per cell = %.0f meV" % (1e3 * barrier_cell))
print("1 N/m = %.4f eV/nm^2" % to_eV)
print("Slip b = %.4f nm" % b)
print("Cell area = %.4f nm^2" % cell)
print("Barrier V0 = %.4f eV/nm^2" % V0)

results = {}
cases = (("shear", G_SI, C11_SI, a / 2),
         ("tensile", C11_SI, G_SI, np.sqrt(3) / 2 * a))
for name, along_SI, side_SI, row in cases:
    K = along_SI * to_eV / 2
    K_side = side_SI * to_eV / 2
    w, sigma = wall_width(K, V0, b), wall_energy(K, V0, b)
    ell = w / np.pi
    results[name] = (K, w, sigma, ell)
    # threefold registry potential with the same barrier
    s, t, e3 = relax_threefold(K, K_side, V0, b, ell / 20, 400)
    e3_line = quad(lambda z: np.sqrt(2 * K * max(
        threefold_terms(z, 0.0, V0, b)[0], 0.0)), 0, b)[0]
    assert abs(e3 / e3_line - 1) < 1e-3
    assert np.max(np.abs(t)) < 1e-6 * b
    w3 = b / (np.max(np.diff(s)) / (ell / 20))
    assert abs(w3 / w - 1) < 1e-2
    # atomic rows: wall centred on a row and between rows
    n_even = 2 * int(20 * ell / row)
    row_E = [sum(relax_two_layers(2 * K, 2 * K, V0, b, row, n)[3:])
             for n in (n_even, n_even + 1)]
    pinning_bound = 1e-9
    assert abs(row_E[0] - row_E[1]) / sigma < pinning_bound
    print("%s wall: K = %.2f eV/nm^2" % (name, K))
    print("%s wall: ell = %.3f nm" % (name, ell))
    print("%s wall: width w = %.3f nm" % (name, w))
    fwhm = 2 * np.arccosh(2.0) * ell
    print("%s wall: strain full width at half max = %.3f nm" % (name, fwhm))
    print("%s wall: energy sigma = %.4f eV/nm" % (name, sigma))
    print("%s wall: sigma = %.1f pJ/m" % (name, sigma * const.e * 1e21))
    print("%s wall: peak strain per layer = %.2f %%" % (name, 50 * b / w))
    print("%s wall: threefold shape, energy change = %+.2f %%"
          % (name, 100 * (e3_line / sigma - 1)))
    print("%s wall: row spacing = %.3f nm" % (name, row))
    print("%s wall: discrete rows, energy change = %+.3f %%"
          % (name, 100 * (row_E[0] / sigma - 1)))
print("Pinning barrier / sigma, both walls, below %.0e" % pinning_bound)

# A wall with ell equal to one row spacing does feel the rows
K_narrow = 2 * np.pi**2 * V0t / bt**2     # gives ell = 1 = row spacing
narrow = [sum(relax_two_layers(2 * K_narrow, 2 * K_narrow, V0t, bt, 1.0, n)[3:])
          for n in (40, 41)]
narrow_pin = abs(narrow[0] - narrow[1]) / wall_energy(K_narrow, V0t, bt)
assert narrow_pin > 1e-5
print("Pinning barrier / sigma if ell = row spacing: %.1e" % narrow_pin)

# ---- Thermal effects, shear wall ----
K, w, sigma, ell = results["shear"]
q_max = np.sqrt(4 * np.pi / cell)
variance = kT / (4 * np.pi * K) * np.log(1 + (q_max * ell)**2)
variance_quad = quad(lambda q: kT * q / (2 * np.pi * K * (q**2 + ell**-2)),
                     0, q_max)[0]
assert abs(variance / variance_quad - 1) < 1e-7
soft = np.exp(-(2 * np.pi / b)**2 * variance / 2)
spread = np.sqrt(variance)
soft_quad = quad(lambda z: np.cos(2 * np.pi * z * spread / b)
                 * np.exp(-z**2 / 2) / np.sqrt(2 * np.pi), -10, 10)[0]
assert abs(soft - soft_quad) < 1e-7
span = 100.0                                # pinned wall length, nm
# Line stiffness is set to sigma. Turning a shear wall costs extra energy,
# so its true wandering is smaller.
wander = np.sqrt(kT * span / (4 * sigma))
m = 199
string = sigma / (span / (m + 1)) * (2 * np.eye(m) - np.eye(m, k=1)
                                     - np.eye(m, k=-1))
wander_matrix = np.sqrt(kT * np.linalg.inv(string)[m // 2, m // 2])
assert abs(wander / wander_matrix - 1) < 1e-8
print("Temperature = %.0f K, kT = %.4f eV" % (T, kT))
print("Thermal rms relative slip = %.4f nm" % spread)
print("Thermal change of sine barrier = %.1f %%" % (100 * (soft - 1)))
print("Change of sigma from softer sine barrier alone = %.1f %%" % (100 * (np.sqrt(soft) - 1)))
print("Change of w from softer sine barrier alone = %+.1f %%" % (100 * (1 / np.sqrt(soft) - 1)))
print("Wall pinned over %.0f nm, stiffness sigma: midpoint rms = %.2f nm" % (span, wander))

# ---- Bulge: spacing rises by bulge*sech^2(x/ell), shared by both layers ----
bend, bulge = 10.0, 0.02                    # eV per layer, nm (rough)
z = np.linspace(-15, 15, 6001)
dz = z[1] - z[0]
shape = 1 / np.cosh(z)**2
second = (shape[2:] - 2 * shape[1:-1] + shape[:-2]) / dz**2
bend_integral = np.sum(second**2) * dz
assert abs(bend_integral - 64 / 21) < 1e-3
bend_energy = bend * bulge**2 / 4 * (64 / 21) / ell**3
print("Bending rigidity = %.0f eV, bulge = %.2f nm" % (bend, bulge))
print("Bending energy / sigma = %.2f %%" % (100 * bend_energy / sigma))

# ---- Gate field makes the two polar stackings unequal ----
P_2D, field = 0.5e-12, 1e8                  # C/m (rough), V/m
tilt = 2 * P_2D * field * to_eV
print("Sheet polarization = %.1f pC/m" % (P_2D * 1e12))
print("Gate field = %.0f MV/cm" % (field / 1e8))
print("Stacking energy difference / V0 = %.2f %%" % (100 * tilt / V0))
print("all tests passed")
```

Output:

```
Test: relaxed energy / formula = 0.99998
Test: relaxed width / formula = 1.00013
Test: largest profile error / b = 1.9e-05
Test: elastic share of energy = 0.5000
Test: slip share of layer 1 (K1=1, K2=3) = 0.7500
Ramp estimate: energy / sigma = 1.1107
Ramp estimate: length / w = 1.4142
Lattice constant a = 0.352 nm
Layer modulus C11 = 85 N/m
Layer shear modulus G = 32 N/m
Barrier per cell = 15 meV
1 N/m = 6.2415 eV/nm^2
Slip b = 0.2032 nm
Cell area = 0.1073 nm^2
Barrier V0 = 0.1398 eV/nm^2
shear wall: K = 99.86 eV/nm^2
shear wall: ell = 1.223 nm
shear wall: width w = 3.841 nm
shear wall: strain full width at half max = 3.220 nm
shear wall: energy sigma = 0.6836 eV/nm
shear wall: sigma = 109.5 pJ/m
shear wall: peak strain per layer = 2.65 %
shear wall: threefold shape, energy change = +2.73 %
shear wall: row spacing = 0.176 nm
shear wall: discrete rows, energy change = -0.029 %
tensile wall: K = 265.26 eV/nm^2
tensile wall: ell = 1.993 nm
tensile wall: width w = 6.260 nm
tensile wall: strain full width at half max = 5.248 nm
tensile wall: energy sigma = 1.1142 eV/nm
tensile wall: sigma = 178.5 pJ/m
tensile wall: peak strain per layer = 1.62 %
tensile wall: threefold shape, energy change = +2.73 %
tensile wall: row spacing = 0.305 nm
tensile wall: discrete rows, energy change = -0.033 %
Pinning barrier / sigma, both walls, below 1e-09
Pinning barrier / sigma if ell = row spacing: 3.2e-03
Temperature = 358 K, kT = 0.0309 eV
Thermal rms relative slip = 0.0113 nm
Thermal change of sine barrier = -5.9 %
Change of sigma from softer sine barrier alone = -3.0 %
Change of w from softer sine barrier alone = +3.1 %
Wall pinned over 100 nm, stiffness sigma: midpoint rms = 1.06 nm
Bending rigidity = 10 eV, bulge = 0.02 nm
Bending energy / sigma = 0.24 %
Sheet polarization = 0.5 pC/m
Gate field = 1 MV/cm
Stacking energy difference / V0 = 0.45 %
all tests passed
```
